Waveguide loss from a complex effective index: amplitude or power?

**Problem.** A straight, uniform optical waveguide carries one guided mode, travelling forward, at a vacuum wavelength of 1550 nm. The complex effective index of the mode is

n_eff = n′ + iκ, with κ = 1.0 × 10⁻⁶.

Find the propagation loss in dB/cm and the fraction of the launched power that remains after 5 cm.

Fields are written as complex amplitudes with the time factor exp(−iωt), and z is the distance along the guide. Each field component of the mode then depends on z as

exp(iβz), β = k₀(n′ + iκ), k₀ = 2π/λ,

where λ is the vacuum wavelength. With this convention a positive κ means decay. With the time factor exp(+iωt) the forward wave is exp(−iβz), the index of a lossy mode is n′ − iκ, and the loss is the same.

**A tempting solution**

Separate the real and imaginary parts of the exponent:

exp(iβz) = exp(ik₀n′z) exp(−k₀κz).

The first factor is a phase of modulus one. The second is a decay with coefficient k₀κ. In centimetres the wavelength is 1.55 × 10⁻⁴ cm, so

k₀ = 2π/(1.55 × 10⁻⁴ cm) = 40537 cm⁻¹,

k₀κ = 0.040537 cm⁻¹.

The light therefore decays as exp(−k₀κz). A decibel is ten times the decimal logarithm of a ratio, and 10 log₁₀(e) = 10/ln 10 = 4.3429, so the loss is

4.3429 × 0.040537 cm⁻¹ = 0.176 dB/cm.

Over 5 cm this makes 0.88 dB, and 81.65 % of the power remains.

**Where it goes wrong**

The separation of the exponent is correct, and so is the value of k₀κ. The fault lies in the words "the light decays as exp(−k₀κz)". What decays in this way is the field amplitude. The factor 10 log₁₀ belongs to a ratio of powers, and the solution applied it to a ratio of amplitudes.

**The right solution**

The power carried along the guide is the time average of the Poynting vector's z component, integrated over the cross-section. This is a sum of products of one electric and one magnetic component. Let two such components have complex amplitudes A and B. The physical fields are the real parts, and the real part of a complex number is half its sum with its conjugate:

Re(A e^(−iωt)) Re(B e^(−iωt))
= ¼ [A e^(−iωt) + A* e^(iωt)] [B e^(−iωt) + B* e^(iωt)]
= ¼ [AB e^(−2iωt) + A*B* e^(2iωt) + AB* + A*B].

The first two terms average to zero over a period. The last two are conjugates of each other, so the average is ½ Re(AB*).

In a guided mode A = a(x,y) exp(iβz) and B = b(x,y) exp(iβz), with the same β for every component. Hence

AB* = ab* exp(iβz) exp(−iβ*z) = ab* exp[i(β − β*)z].

Since β − β* = 2i Im β = 2ik₀κ, the exponent is

i(2ik₀κ)z = −2k₀κz.

The phase has cancelled and the decay has doubled. The same factor multiplies every product at every point of the cross-section, so it comes out of the integral:

P(z) = P(0) exp(−αz), α = 2k₀κ = 4πκ/λ.

No step required κ to be small. What was needed is a single forward mode in a uniform, linear guide.

The numerical value is

α = 2 × 0.040537 cm⁻¹ = 0.081073 cm⁻¹,

where the last digit comes from the unrounded k₀κ. The loss over a length z, counted as a positive number of decibels, is

−10 log₁₀[P(z)/P(0)] = −10 log₁₀[exp(−αz)] = (10/ln 10) αz.

Per centimetre this gives

4.3429 × 0.081073 = 0.352 dB/cm.

After 5 cm the fraction of power left is

exp(−0.081073 × 5) = exp(−0.40537) = 0.6667,

or 66.7 %. The tempting solution gave 81.65 %, which is the square root of the correct fraction: 0.8165² = 0.6667. It is the fraction of the amplitude that remains.

**Two correct routes and two wrong ones**

After 1 cm the amplitude has fallen to exp(−0.040537) = 0.960274 of its initial value, and the power to exp(−0.081073) = 0.922126. The second number is the square of the first. Because log₁₀(r²) = 2 log₁₀(r), the loss can be found from either ratio:

−10 log₁₀(0.922126) = 0.352 dB,

−20 log₁₀(0.960274) = 0.352 dB.

The factor of two must enter once, either in the coefficient (2k₀κ with 10 log₁₀) or in the logarithm (k₀κ with 20 log₁₀). If it is left out of both, the result is 0.176 dB/cm. If it is put into both, the result is 0.704 dB/cm.

A different slip concerns the wavelength. The λ in 4πκ/λ is the vacuum wavelength, since β was defined as the vacuum wavenumber times the complex index. Using the wavelength in the guide, λ/n′, would multiply the loss by n′, although n′ affects only the phase factor in the exponent above.

The formula also works in reverse. At this wavelength the loss is proportional to κ, so 1 dB/cm corresponds to κ = 10⁻⁶/0.352 = 2.8 × 10⁻⁶. A mode solver that reads the loss from its complex index must therefore resolve the imaginary part to well below 10⁻⁶ if it is to predict losses of this size.

**The same factor from energy conservation**

The doubling can also be found without squaring an exponential, by asking how much power the material absorbs. Take a slab guide, uniform along y, whose electric field points along y:

E_y = ψ(x) exp(iβz).

Let the relative permittivity be ε(x) = ε′(x) + iε″(x), and let the material be non-magnetic. Maxwell's equations then give

ψ″ + k₀²εψ = β²ψ,

where the primes on ψ denote derivatives with respect to x. Multiply by ψ* and integrate over x. In the first term integrate by parts. The boundary terms at infinity vanish because a guided mode decays there, and no terms arise at the interfaces because ψ and ψ′ are continuous across them. The result is

−∫|ψ′|²dx + k₀²∫ε|ψ|²dx = β²∫|ψ|²dx.

Write β = β′ + iβ″, so that the imaginary part of β² is 2β′β″. The first integral is real, and the imaginary part of the equation is

k₀²∫ε″|ψ|²dx = 2β′β″∫|ψ|²dx. (1)

Now compare the absorbed power with the guided power, both per unit width along y. The common factor exp(−2β″z) cancels in their ratio and is omitted. The absorbed power per unit length is

Q = ½ωε₀∫ε″|ψ|²dx.

For the guided power the magnetic field is needed. From curl E = iωμ₀H, the x component reads −∂E_y/∂z = iωμ₀H_x, so

−iβE_y = iωμ₀H_x, H_x = −βE_y/(ωμ₀).

The z component of the Poynting vector is −½ Re(E_y H_x*), and therefore

P = β′/(2ωμ₀) ∫|ψ|²dx.

In the steady state the guided power decreases by what is absorbed, dP/dz = −Q, so α = Q/P. With ω²ε₀μ₀ = k₀²,

α = k₀²∫ε″|ψ|²dx / (β′∫|ψ|²dx) = 2β″,

where the last step uses equation (1). Since β″ = k₀κ, this is again α = 2k₀κ.

For a numerical case, take a core 220 nm thick with real index 3.48, between claddings of index 1.44. These are rough values for silicon in silica. The core absorption is an assumption made to reach the given κ; pure silicon, whose band gap of about 1.1 eV exceeds the photon energy of 0.80 eV, absorbs far less. The mode equation was solved by finite differences on a 2 nm grid, and the absorption of the core was adjusted until the mode had κ = 10⁻⁶. The real part of the effective index came out as n′ = 2.851, and the ratio of absorbed to guided power as 0.08107 cm⁻¹, in agreement with 2k₀κ.

The imaginary index required in the core material was κ_core = 1.010 × 10⁻⁶, slightly different from that of the mode. Equation (1) shows why. In the core ε″ = 2n_core κ_core, and in the cladding it is zero. Let F be the fraction of ∫|ψ|²dx that lies in the core. Dividing (1) by 2k₀²∫|ψ|²dx gives

n_core κ_core F = n′κ,

F = (2.851 × 1.000)/(3.48 × 1.010) = 0.81.

About 19 % of the integrated |ψ|² lies in the lossless cladding, which lowers the loss. The ratio n_core/n′ = 1.22 raises it. In this slab the two effects nearly cancel, which need not happen in another guide. The κ in α = 4πκ/λ is that of the mode.

**Reading the result beside a real guide**

A loss of 0.352 dB/cm means that half the power is gone after

ln 2/α = 0.6931/0.081073 cm⁻¹ = 8.55 cm.

A loss of 2 dB/cm, by comparison, corresponds to κ ≈ 6 × 10⁻⁶. In a silicon strip guide light can also be lost by scattering from rough side walls, and not only by absorption in the core. The conversion from κ to decibels still holds if the scattering gives the mode a steady exponential decay, but that part of the lost power is radiated. Scattering back into the guide is not described by a single forward wave. Its size depends on the roughness and is not estimated here.

The formula also assumes that there are no reflections, which can fail in a transmission measurement. Consider a 1 cm chip with bare end facets in air. Treating the mode as a plane wave in a medium of index n′, a rough estimate for so tightly confined a mode, gives the facet reflectance

R = [(n′ − 1)/(n′ + 1)]² = (1.851/3.851)² = 0.231.

Each facet, taken alone, then costs −10 log₁₀(1 − 0.231) = 1.1 dB, about three times the propagation loss of the whole chip.

The two facets also form a resonator. Each round trip multiplies the amplitude by two reflections, which together contribute a factor R, and by exp(2iβL). The modulus of the latter is exp(−2k₀κL) = exp(−αL), which is 0.922 for L = 1 cm. The transmitted waves form a geometric series whose sum is proportional to

1/[1 − R exp(2iβL)].

As the wavelength is tuned, the phase of the second term in the denominator turns while its modulus stays nearly fixed at

R exp(−αL) = 0.231 × 0.922 = 0.213.

The denominator's modulus thus varies between 1 − 0.213 and 1 + 0.213. The transmitted power goes as the inverse square of this modulus, so the ratio of its maximum to its minimum is

20 log₁₀(1.213/0.787) = 3.8 dB,

a figure only as good as the plane-wave estimate of R. The true reflectance of such a facet depends on the shape and polarisation of the mode and can differ noticeably.

One fringe corresponds to a change of 2π in 2k₀n′L = 4πn′L/λ. With n′ held fixed, the wavelength spacing is λ²/(2n′L) = 0.042 nm; in a dispersive guide the group index takes the place of n′. For the slab above the group index is 3.58, even with the material indices held fixed, and the spacing becomes 0.034 nm. The fringes are about ten times larger than the 0.352 dB being sought, so a single reading at one wavelength does not give the propagation loss. If reflections are suppressed, the coupling is kept the same and the power is low, two guides of different length can be compared: the difference of their losses in decibels, divided by the difference in length, is the loss per length.

The other assumption to examine is linearity. At 1550 nm silicon can absorb two photons at once, and the carriers so created absorb further light. With P the power in the guide, A the effective area and I = P/A the intensity, a simple model is

dP/dz = −(α + bI + σN)P, N = τbI²/(2ħω).

Here b is the two-photon coefficient, σ the absorption cross-section of the carriers, τ their lifetime and N the density of electron–hole pairs. The 2 appears because each pair takes two photons. Rough values are b = 0.7 cm/GW, A = 0.1 µm², σ = 1.5 × 10⁻¹⁷ cm² and τ = 1 ns. For continuous light of 1 mW the intensity is 10⁻³ GW/cm², so

bI = 7.0 × 10⁻⁴ cm⁻¹, σN = 4.1 × 10⁻⁵ cm⁻¹.

Both are small beside α = 0.081 cm⁻¹. At 10 mW the first grows tenfold and the second, being quadratic in the power, a hundredfold:

bI = 7.0 × 10⁻³ cm⁻¹, σN = 4.1 × 10⁻³ cm⁻¹.

Numerical integration of the power equation over 1 cm gives an added loss of 0.003 dB for 1 mW at the input and 0.045 dB for 10 mW. The second is about 13 % of the linear loss, and it would be larger for a longer carrier lifetime, since N is proportional to τ. At that power the decay is no longer a pure exponential, and one value of κ does not describe the whole guide. In this model the linear result is good to about one per cent at 1 mW, whereas the confusion of amplitude with power puts the linear loss itself wrong by a factor of two.

Numbers in the example were calculated in double precision.
